# Matrix Circuits for Spin Pumping in Noncollinear Magnetic Heterostructures: test program

```python
"""Matrix circuit for spin pumping between noncollinear magnets.

Result under test: the scaled current from a magnet into a normal node is
  J = G(m) [ (phi, s m + hbar m x dm/dt) - (mu_c, mu_s) ],
and Kirchhoff's laws for all nodes give the accumulations, torques and losses.
m      : unit vector of the magnet's SPIN (opposite to its magnetization)
mu_c   : charge potential of a normal node; mu_s: its spin splitting vector
phi, s : charge potential and longitudinal spin splitting of a magnet
J      : (h * particle current, 4 pi * angular-momentum current)
g_up, g_down, g_mix : contact conductances, g_mix = sum(1 - r_up conj(r_down))
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.stats import unitary_group

rng = np.random.default_rng(7)
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
ONE = np.eye(2)


def contact_matrix(m, g_up, g_down, g_mix):
    along = np.outer(m, m)
    cross = np.array([[0, -m[2], m[1]], [m[2], 0, -m[0]], [-m[1], m[0], 0]])
    G = np.zeros((4, 4))
    G[0, 0] = g_up + g_down
    G[0, 1:] = 0.5 * (g_up - g_down) * m
    G[1:, 0] = (g_up - g_down) * m
    G[1:, 1:] = (0.5 * (g_up + g_down) * along
                 + np.real(g_mix) * (np.eye(3) - along) - np.imag(g_mix) * cross)
    return G


def solve_circuit(node_leak, magnets, magnet_leak, contacts, links):
    """magnets: (m, hbar dm/dt); contacts: (node, magnet, g_up, g_down, g_mix);
    links: (node, node, g per spin). Returns node and magnet potentials, J."""
    n, k = len(node_leak), len(magnets)
    size = 4 * n + 2 * k
    K, rhs, stamps = np.zeros((size, size)), np.zeros(size), []
    for a, leak in enumerate(node_leak):
        for c in (1, 2, 3):
            K[4 * a + c, 4 * a + c] -= leak
    for i, leak in enumerate(magnet_leak):
        K[4 * n + 2 * i + 1, 4 * n + 2 * i + 1] -= leak
    weight = np.diag([2.0, 1.0, 1.0, 1.0])
    for a, b, g in links:
        A, B = slice(4 * a, 4 * a + 4), slice(4 * b, 4 * b + 4)
        K[A, A] -= g * weight
        K[A, B] += g * weight
        K[B, B] -= g * weight
        K[B, A] += g * weight
    for a, i, g_up, g_down, g_mix in contacts:
        m, hdm = magnets[i]
        G = contact_matrix(m, g_up, g_down, g_mix)
        embed = np.zeros((4, 2))
        embed[0, 0] = 1
        embed[1:, 1] = m
        A = slice(4 * a, 4 * a + 4)
        F = slice(4 * n + 2 * i, 4 * n + 2 * i + 2)
        row = np.zeros((4, size))
        row[:, A] = -G
        row[:, F] = G @ embed
        source = G @ np.concatenate([[0.0], np.cross(m, hdm)])
        K[A] += row
        rhs[A] -= source
        K[F] -= embed.T @ row
        rhs[F] += embed.T @ source
        stamps.append((row, source))
    # least norm fixes the free common charge potential
    x = np.linalg.lstsq(K, rhs, rcond=1e-11)[0]
    assert np.linalg.norm(K @ x - rhs) < 1e-8 * (1 + np.linalg.norm(rhs))
    J = np.array([row @ x + source for row, source in stamps])
    return x[:4 * n].reshape(n, 4), x[4 * n:].reshape(k, 2), J


# ---- Microscopic road: photon exchange at a moving magnetic scatterer --------
def random_channels(count, phases):
    out = []
    for _ in range(count):
        s_up = unitary_group.rvs(2, random_state=rng)
        s_down = unitary_group.rvs(2, random_state=rng)
        for phase in phases:  # phase gathered by the down spin inside the magnet
            out.append((s_up, s_down @ np.diag([1, np.exp(1j * phase)])))
    return out


def conductances(channels):
    return (sum(abs(u[0, 1])**2 for u, d in channels),
            sum(abs(d[0, 1])**2 for u, d in channels),
            sum(1 - u[0, 0] * np.conj(d[0, 0]) for u, d in channels))


def random_orbit():
    a = rng.normal(size=3)
    a /= np.linalg.norm(a)
    b, c = 0.2 * rng.normal(size=(2, 3))
    return a, b, c


def orbit_start(orbit):
    a, b, c = orbit
    v = a + b
    m = v / np.linalg.norm(v)
    return m, (c - m * (m @ c)) / np.linalg.norm(v)


def scattering_current(channels, orbit, node, magnet):
    """Current at time zero; hbar * (drive frequency) = 1."""
    a, b, c = orbit
    samples = 128
    t = 2 * np.pi * np.arange(samples) / samples
    v = a + np.outer(np.cos(t), b) + np.outer(np.sin(t), c)
    m = v / np.linalg.norm(v, axis=1)[:, None]
    m_sigma = np.einsum('ti,iab->tab', m, PAULI)
    up, down = (ONE + m_sigma) / 2, (ONE - m_sigma) / 2
    quanta = -np.fft.fftfreq(samples, 1 / samples)
    mean_gain = (quanta[:, None] + quanta[None, :]) / 2
    occ_node = node[0] * ONE + np.einsum('i,iab->ab', node[1:], PAULI) / 2
    occ_magnet = magnet[0] * ONE + magnet[1] * m_sigma[0] / 2
    total = np.zeros((2, 2), complex)
    for s_up, s_down in channels:
        total -= occ_node
        for lead, occupation in ((0, occ_node), (1, occ_magnet)):
            s = s_up[0, lead] * up + s_down[0, lead] * down
            h = np.fft.fft(s, axis=0) / samples
            weighted = np.einsum('nm,mcb->ncb', mean_gain, h.conj())
            total += np.einsum('nab,ncb->ac', h, weighted)
            total += s[0] @ occupation @ s[0].conj().T
    return np.real(np.array([np.trace(total)] + [np.trace(p @ total) for p in PAULI]))


quarter_turns = np.arange(4) * np.pi / 2
orbits = [random_orbit() for _ in range(3)]
moving = [orbit_start(o) for o in orbits]
places = [(0, 0), (0, 1), (1, 1), (1, 2)]
channel_sets = [random_channels(2, quarter_turns) for _ in places]
contacts = [(a, i, *conductances(ch)) for (a, i), ch in zip(places, channel_sets)]
leaks, magnet_leaks, link_g = [1.3, 0.7], [0.9, 2.0, 0.4], 3.0
mu, mag, J = solve_circuit(leaks, moving, magnet_leaks, contacts, [(0, 1, link_g)])
micro = np.array([scattering_current(ch, orbits[i], mu[a], mag[i])
                  for (a, i), ch in zip(places, channel_sets)])
law_error = np.max(np.abs(micro - J)) / np.max(np.abs(J))
assert law_error < 1e-7
# Node balance and global angular-momentum balance with microscopic currents
flow = link_g * np.array([2, 1, 1, 1]) * (mu[1] - mu[0])
spin_only = np.array([0, 1, 1, 1])
assert np.allclose(micro[0] + micro[1] + flow, leaks[0] * mu[0] * spin_only, atol=1e-6)
assert np.allclose(micro[2] + micro[3] - flow, leaks[1] * mu[1] * spin_only, atol=1e-6)
received = sum(l * x[1:] for l, x in zip(leaks, mu))
for (a, i), current in zip(places, micro):
    m = moving[i][0]
    received = received - (current[1:] - m * (m @ current[1:]))
for i, (m, _) in enumerate(moving):
    received = received + magnet_leaks[i] * mag[i, 1] * m
assert np.max(np.abs(received)) < 1e-6
# Without dephasing of transmitted spins the contact law must fail
thin = random_channels(2, [0.0])
thin_law = contact_matrix(moving[0][0], *conductances(thin)) @ np.concatenate(
    [[0], np.cross(*moving[0])])
thin_micro = scattering_current(thin, orbits[0], np.zeros(4), np.zeros(2))
thin_error = np.linalg.norm(thin_micro - thin_law) / np.linalg.norm(thin_micro)
assert thin_error > 0.01

# ---- Equilibrium: static magnets, then common rotation without spin flip ----
static = [(m, np.zeros(3)) for m, _ in moving]
rest = solve_circuit(leaks, static, magnet_leaks, contacts, [(0, 1, link_g)])
assert max(np.max(np.abs(part)) for part in rest) < 1e-12
rest_micro = scattering_current(channel_sets[0], (moving[0][0], np.zeros(3), np.zeros(3)),
                                np.array([0.8, 0, 0, 0]), np.array([0.8, 0]))
assert np.max(np.abs(rest_micro)) < 1e-12
rotation = np.array([0.3, -0.5, 0.8])
rigid = [(m, np.cross(rotation, m)) for m, _ in moving]
mu_r, mag_r, J_r = solve_circuit([0, 0], rigid, [0, 0, 0], contacts, [(0, 1, link_g)])
rigid_error = np.max(np.abs(mu_r[:, 1:] - rotation))
assert rigid_error < 1e-9 and np.max(np.abs(J_r)) < 1e-9
J_broken = solve_circuit(leaks, rigid, [0, 0, 0], contacts, [(0, 1, link_g)])[2]
assert np.max(np.abs(J_broken)) > 1e-2  # spin flip breaks the cancellation

# ---- Series laws for a static receiver ---------------------------------------
ex, ey, ez = np.eye(3)
for receiver, load in ((ey, 1 / 28), (ez, (40 + 12) / (2 * 40 * 12) + 1 / 4)):
    J_s = solve_circuit([0, 0], [(ex, ey), (receiver, 0 * ex)], [4, 4],
                        [(0, 0, 40, 12, 28), (1, 1, 40, 12, 28)], [(0, 1, 5.0)])[2]
    assert abs(J_s[0, 3] - 1 / (1 / 28 + 1 / 5 + load)) < 1e-9


# ---- Sliced wire against the continuum diffusion solution --------------------
def wire(kappa, length, flip_length, slices):
    step = length / slices
    leak = np.full(slices + 1, kappa * step / flip_length**2)
    leak[[0, -1]] /= 2
    return leak, [(a, a + 1, kappa / step) for a in range(slices)]


wire_leak, wire_links = wire(30.0, 2.0, 1.0, 60)
J_w = solve_circuit(wire_leak, [(ez, ex)], [0], [(0, 0, 0, 0, 20 + 6j)], wire_links)[2][0]
g_wire = 1 / (1 / (20 - 6j) + 1 / (30 * np.tanh(2.0)))
assert abs(J_w[1] + 1j * J_w[2] - 1j * g_wire) < 1e-3 * abs(g_wire)

# ---- Macrospin integrated together with its circuit (hbar = 1) ---------------
spin, leak_1, mix_1, t_end, angle_0 = 40.0, 25.0, 30 + 6j, 30.0, 0.6


def motion(t, y):
    m = y[:3]
    response, accumulation = np.zeros((3, 3)), np.zeros((3, 3))
    for c in range(3):
        node, _, cur = solve_circuit([leak_1], [(m, np.eye(3)[c])], [0],
                                     [(0, 0, 0, 0, mix_1)], [])
        response[:, c] = cur[0, 1:] / (4 * np.pi)
        accumulation[:, c] = node[0, 1:]
    dm = np.linalg.solve(spin * np.eye(3) + response, spin * np.cross(ez, m))
    return np.append(dm, leak_1 * (accumulation @ dm)[2] / (4 * np.pi))


start = np.array([np.sin(angle_0), 0, np.cos(angle_0), 0])
end = solve_ivp(motion, (0, t_end), start, method='DOP853', rtol=1e-8, atol=1e-10).y[:, -1]
g_eff = 1 / (1 / np.conj(mix_1) + 1 / leak_1)
stretch = 1 - g_eff.imag / (4 * np.pi * spin)
damp = g_eff.real / (4 * np.pi * spin) / stretch
angle_law = 2 * np.arctan(np.tan(angle_0 / 2)
                          * np.exp(damp / stretch * t_end / (1 + damp**2)))
angle_run = np.arccos(end[2] / np.linalg.norm(end[:3]))
spin_lost = spin * (start[2] - end[2])
assert abs(angle_run - angle_law) < 1e-5
assert abs(spin_lost - end[3]) < 1e-4 * abs(spin_lost)

# ---- Worked example: permalloy | copper | second magnet (rough values) -------
frequency, amplitude_deg, temperature = 10e9, 5.0, 300.0      # Hz, deg, K
mu0_Ms, d_F = 1.0, 5.0                                       # T, nm
g_up, g_down, g_mix = 40.0, 12.0, 28 + 1j                    # nm^-2
sigma_Cu, L_Cu, flip_Cu, kF_Cu = 3e7, 100.0, 300.0, 13.6     # S/m, nm, nm, 1/nm
sigma_F, P_F, flip_F = 4e6, 0.7, 5.0                         # S/m, 1, nm
coherence_F, splitting_F, loss_delta = 1.0, 1.0, 0.25        # nm, eV, 1
slices, phases = 20, 48
h, hbar, e, kB = const.h, const.hbar, const.e, const.k
gamma = const.physical_constants['electron gyromag. ratio'][0]
omega = 2 * np.pi * frequency
quantum = hbar * omega / e * 1e6                             # micro-eV
B_res = (-mu0_Ms + np.sqrt(mu0_Ms**2 + 4 * (omega / gamma)**2)) / 2
ellipticity = gamma * B_res / omega
spin_area = mu0_Ms / const.mu_0 * d_F * 1e-9 / (gamma * hbar) * 1e-18  # hbar/nm^2
kappa = h * sigma_Cu / (2 * e**2) * 1e-9                     # 1/nm
leak_F = (h * sigma_F * (1 - P_F**2) / (2 * e**2) * 1e-9
          / flip_F * np.tanh(d_F / flip_F))
cu_leak, cu_links = wire(kappa, L_Cu, flip_Cu, slices)
theta = np.radians(amplitude_deg)


def precession(phase):
    y, z = theta * np.cos(phase), ellipticity * theta * np.sin(phase)
    dy, dz = -theta * np.sin(phase), ellipticity * theta * np.cos(phase)
    x = np.sqrt(1 - y * y - z * z)
    return -np.array([x, y, z]), -quantum * np.array([-(y * dy + z * dz) / x, dy, dz])


def run_cycle(second):
    """second: None, 'in step', or the fixed magnetization direction."""
    work = norm = 0.0
    ledger, peaks = np.zeros((5, 3)), np.zeros(4)
    for phase in 2 * np.pi * np.arange(phases) / phases:
        magnets = [precession(phase)]
        joints = [(0, 0, g_up, g_down, g_mix)]
        if second is not None:
            magnets.append(magnets[0] if isinstance(second, str)
                           else (-np.array(second), np.zeros(3)))
            joints.append((slices, 1, g_up, g_down, g_mix))
        mu, mag, J = solve_circuit(cu_leak, magnets, [leak_F] * len(magnets),
                                   joints, cu_links)
        L = J[:, 1:] / (4 * np.pi)
        drive = np.cross(*magnets[0])
        work += L[0] @ drive
        norm += drive @ drive
        torque = [-(L[i] - m * (m @ L[i])) for i, (m, _) in enumerate(magnets)]
        for i, (m, _) in enumerate(magnets):
            ledger[i] += torque[i] / phases
            ledger[2 + i] += leak_F * mag[i, 1] * m / (4 * np.pi * phases)
        ledger[4] += cu_leak @ mu[:, 1:] / (4 * np.pi * phases)
        peaks = np.maximum(peaks, [np.linalg.norm(mu[0, 1:]), np.linalg.norm(mu[-1, 1:]),
                                   np.linalg.norm(torque[0]), np.linalg.norm(torque[-1])])
    return work / (spin_area * norm), ledger, peaks


tilted = np.array([1, 0, 1]) / np.sqrt(2)
cases = {'in plane, parallel': ex, 'in plane, 90 deg': ey, 'out of plane': ez,
         'tilted 45 deg out of plane': tilted, 'absent': None, 'in step': 'in step'}
results = {name: run_cycle(second) for name, second in cases.items()}
alpha = {name: r[0] for name, r in results.items()}
_, ledger, peaks = results['tilted 45 deg out of plane']
assert np.max(np.abs(ledger.sum(axis=0))) < 1e-8 * np.max(np.abs(ledger))


def alpha_parallel(q, mixing=g_mix):
    """Small-angle continuum formula, second magnet parallel; q in 1/nm."""
    load, Y = np.conj(mixing), kappa * q
    tanh = np.tanh(q * L_Cu)
    seen = Y * (load + Y * tanh) / (Y + load * tanh)
    return np.real(1 / (1 / load + 1 / seen)) / (4 * np.pi * spin_area)


alpha_formula = alpha_parallel(1 / flip_Cu)
assert abs(alpha['in plane, parallel'] / alpha_formula - 1) < 0.02
assert alpha['out of plane'] < alpha['in plane, parallel']
assert alpha['in step'] < alpha['absent'] < alpha['in plane, parallel']

# ---- Size of neglected effects -----------------------------------------------
v_F = hbar * kF_Cu * 1e9 / const.m_e
free_path = 3 * np.pi * h * sigma_Cu / (2 * e**2 * (kF_Cu * 1e9)**2) * 1e9
diffusion = v_F * free_path * 1e-9 / 3 * 1e18                # nm^2/s
rate = omega + gamma * B_res
storage = max(abs(alpha_parallel(np.sqrt(1 / flip_Cu**2 + sign * 1j * rate / diffusion))
                  / alpha_formula - 1) for sign in (1, -1))
sharvin = kF_Cu**2 / (4 * np.pi)
bare_mix = 1 / (1 / g_mix + 1 / (2 * sharvin))
smear = 2 * np.pi * kB * temperature * L_Cu * 1e-9 / (hbar * v_F)
exchange = (hbar * v_F / e * 1e9 * kF_Cu / (4 * np.pi**2 * L_Cu**2)
            * smear / np.sinh(smear) * 1e6)                  # micro-eV/nm^2
forced = peaks[3] / (spin_area * quantum)
to_nJ = e * 1e-6 / 1e-18 * 1e9                               # ueV/nm^2 -> nJ/m^2

print(f"Contact law vs scattering sums, relative error: {law_error:.1e}")
print(f"Same law without dephasing, relative error in one random draw: {thin_error:.2f}")
print(f"Rigid rotation, error of mu = hbar*Omega: {rigid_error:.1e}")
print(f"Macrospin angle, integrated / formula: {angle_run:.5f} / {angle_law:.5f} rad")
print(f"Spin lost by magnet / found in lattice: {spin_lost:.4f} / {end[3]:.4f} hbar")
print(f"Frequency {frequency/1e9:.0f} GHz, in-plane amplitude {amplitude_deg:.0f} deg")
print(f"mu0*Ms {mu0_Ms:.1f} T, magnet thickness {d_F:.0f} nm, T {temperature:.0f} K")
print(f"g_up {g_up:.0f}, g_down {g_down:.0f}, g_r {g_mix.real:.0f}, "
      f"g_i {g_mix.imag:.0f} nm^-2")
print(f"Cu: sigma {sigma_Cu:.1e} S/m, length {L_Cu:.0f} nm, spin length {flip_Cu:.0f} nm")
print(f"Permalloy: sigma {sigma_F:.1e} S/m, P {P_F:.1f}, spin length {flip_F:.0f} nm")
print(f"Cu slices {slices}, time points per cycle {phases}")
print(f"Photon energy hbar*omega: {quantum:.2f} ueV")
print(f"Resonance field: {B_res*1e3:.1f} mT; axis ratio of the orbit: {ellipticity:.3f}")
print(f"Spin per area of the precessing film: {spin_area:.1f} hbar/nm^2")
print(f"Cu conductance per spin: {kappa/L_Cu:.3f} nm^-2")
print(f"Total Cu spin-flip conductance: {cu_leak.sum():.3f} nm^-2")
print(f"Spin-flip conductance of one magnet: {leak_F:.3f} nm^-2")
for name, value in alpha.items():
    print(f"Pumping damping, second magnet {name}: {value*1e3:.4f} x 1e-3")
print(f"Small-angle formula, parallel: {alpha_formula*1e3:.4f} x 1e-3")
print("Tilted case, peak spin accumulation in Cu:")
print(f"  at first magnet {peaks[0]:.3f} ueV, at second magnet {peaks[1]:.3f} ueV")
print(f"  peak torque on first {peaks[2]*to_nJ:.2f}, on second {peaks[3]*to_nJ:.2f} nJ/m^2")
print("Tilted case, cycle-averaged angular momentum received (x, y, z), nJ/m^2:")
for name, row in zip(('first magnetization', 'second magnetization', 'first magnet lattice',
                      'second magnet lattice', 'Cu lattice'), ledger * to_nJ):
    print(f"  {name}: " + ", ".join(f"{v:+.5f}" for v in row))
print(f"  largest component of the sum: {np.max(np.abs(ledger.sum(axis=0)))*to_nJ:.1e}")
print(f"Neglected: storage and Hanle change of parallel-case damping up to {100*storage:.2f} %")
print(f"Neglected: Cu mean free path / length = {free_path:.1f} nm / {L_Cu:.0f} nm")
print(f"Neglected: spin loss per interface crossing {100*(1-np.exp(-loss_delta)):.0f} %"
      f" (matched load, delta = {loss_delta})")
print(f"Neglected: coherence length / magnet thickness = {coherence_F/d_F:.2f}")
print(f"Neglected: forced tilt of second magnet, if off resonance, {forced:.1e} rad (drive {theta:.3f} rad)")
print(f"Neglected: hbar*omega / exchange splitting = {quantum*1e-6/splitting_F:.1e}")
print(f"Neglected: interlayer exchange bound {exchange*to_nJ:.1e} nJ/m^2")
print(f"Included in g_r: Sharvin correction; bare g_r would be {bare_mix.real:.1f} nm^-2")
print("checks complete")
```

Output:

```
Contact law vs scattering sums, relative error: 5.5e-14
Same law without dephasing, relative error in one random draw: 0.09
Rigid rotation, error of mu = hbar*Omega: 3.6e-15
Macrospin angle, integrated / formula: 1.22200 / 1.22200 rad
Spin lost by magnet / found in lattice: 19.3428 / 19.3428 hbar
Frequency 10 GHz, in-plane amplitude 5 deg
mu0*Ms 1.0 T, magnet thickness 5 nm, T 300 K
g_up 40, g_down 12, g_r 28, g_i 1 nm^-2
Cu: sigma 3.0e+07 S/m, length 100 nm, spin length 300 nm
Permalloy: sigma 4.0e+06 S/m, P 0.7, spin length 5 nm
Cu slices 20, time points per cycle 48
Photon energy hbar*omega: 41.36 ueV
Resonance field: 114.3 mT; axis ratio of the orbit: 0.320
Spin per area of the precessing film: 214.3 hbar/nm^2
Cu conductance per spin: 3.872 nm^-2
Total Cu spin-flip conductance: 0.430 nm^-2
Spin-flip conductance of one magnet: 4.010 nm^-2
Pumping damping, second magnet in plane, parallel: 1.1734 x 1e-3
Pumping damping, second magnet in plane, 90 deg: 1.1310 x 1e-3
Pumping damping, second magnet out of plane: 0.7492 x 1e-3
Pumping damping, second magnet tilted 45 deg out of plane: 0.9400 x 1e-3
Pumping damping, second magnet absent: 0.1519 x 1e-3
Pumping damping, second magnet in step: 0.0786 x 1e-3
Small-angle formula, parallel: 1.1741 x 1e-3
Tilted case, peak spin accumulation in Cu:
  at first magnet 3.321 ueV, at second magnet 1.411 ueV
  peak torque on first 115.13, on second 89.20 nJ/m^2
Tilted case, cycle-averaged angular momentum received (x, y, z), nJ/m^2:
  first magnetization: -3.61580, -0.00867, +1.24888
  second magnetization: +2.06770, +0.01333, -2.06770
  first magnet lattice: +0.19134, -0.00398, -0.24141
  second magnet lattice: +1.01633, +0.00000, +1.01633
  Cu lattice: +0.34043, -0.00068, +0.04391
  largest component of the sum: 1.9e-12
Neglected: storage and Hanle change of parallel-case damping up to 0.04 %
Neglected: Cu mean free path / length = 19.7 nm / 100 nm
Neglected: spin loss per interface crossing 22 % (matched load, delta = 0.25)
Neglected: coherence length / magnet thickness = 0.20
Neglected: forced tilt of second magnet, if off resonance, 6.3e-05 rad (drive 0.087 rad)
Neglected: hbar*omega / exchange splitting = 4.1e-05
Neglected: interlayer exchange bound 2.8e-02 nJ/m^2
Included in g_r: Sharvin correction; bare g_r would be 14.4 nm^-2
checks complete
```
